# Why a narrow neck shortens the electromigration life of a metal line: test program

```python
"""
Result under test: a neck of width w0/r in a metal line shortens the local
electromigration lifetime by
    t_neck/t_line = r**(-n) * exp(-(Ea/k)*(1/T_line - 1/T_neck)),
with T_neck from a heat balance including conduction along the line.
Symbols: r width ratio, n current exponent, Ea activation energy, a half
length of the neck, theta temperature rise above the substrate, kappa stress
diffusivity. At a given temperature, diffusivity is taken as independent of
width. The exponent n=2 is tested by direct stress evolution with a
flux-blocking site in the neck. Stress tests use units in which the uniform
line has width, drive, diffusivity and nucleation time equal to one.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import erfc

# Round model parameters, SI units
w_line, w_neck = 1.0e-6, 0.5e-6
thickness, d_diel = 0.3e-6, 0.5e-6
k_metal, k_diel, edge_c = 300.0, 1.0, 0.9
rho_s, beta, T_sub = 3.0e-8, 0.003, 400.0
Ea_eV = 0.9
Ea_over_k = Ea_eV * charge / k_B
r = w_line / w_neck


def loss_per_length(width):
    return k_diel * (width / d_diel + edge_c)


def strip_conductance(width_over_d, n_y=40):
    """Heat flow per length / (k_diel * temperature rise), 2D grid solution."""
    n_half = int(round(width_over_d * n_y / 2))
    n_x = n_half + 4 * n_y
    node = np.arange((n_x + 1) * (n_y + 1)).reshape(n_x + 1, n_y + 1)
    weight_h = np.ones((n_x, n_y + 1))
    weight_h[:, [0, -1]] = 0.5
    weight_v = np.ones((n_x + 1, n_y))
    weight_v[[0, -1], :] = 0.5
    start = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel()])
    stop = np.concatenate([node[1:].ravel(), node[:, 1:].ravel()])
    weight = np.concatenate([weight_h.ravel(), weight_v.ravel()])
    edge = np.arange(len(start))
    values = np.concatenate([-np.ones(len(edge)), np.ones(len(edge))])
    diff = coo_matrix((values, (np.concatenate([edge, edge]),
                                np.concatenate([start, stop]))),
                      shape=(len(edge), node.size)).tocsr()
    lap = (diff.T @ diags(weight) @ diff).tocsr()
    temp = np.zeros(node.size)
    temp[node[:n_half + 1, -1]] = 1.0
    fixed = np.zeros(node.size, dtype=bool)
    fixed[node[:, 0]] = True
    fixed[node[:n_half + 1, -1]] = True
    free = np.where(~fixed)[0]
    rhs = -(lap @ temp)[free]
    temp[free] = spsolve(lap[free][:, free].tocsc(), rhs)
    return 2 * float(temp @ (lap @ temp))


def thermal_formula(j_line, a):
    current = j_line * w_line * thickness
    widths = np.array([w_line, w_neck])
    power = current**2 * rho_s / (thickness * widths)
    net_loss = loss_per_length(widths) - beta * power
    assert np.all(net_loss > 0)
    plateau = power / net_loss
    healing = np.sqrt(k_metal * thickness * widths / net_loss)
    K = np.sqrt(k_metal * thickness * widths * net_loss)
    u = a / healing[1]
    fraction = 1 - 1 / (np.cosh(u) + K[1] / K[0] * np.sinh(u))
    peak = plateau[0] + (plateau[1] - plateau[0]) * fraction
    short_excess = a * (power[1] - net_loss[1] * plateau[0]) / K[0]
    return plateau, healing, peak, short_excess, power


def thermal_numeric(j_line, a, dx=0.02e-6, half_length=90e-6):
    """Central temperature rise from a finite-volume heat balance."""
    n_cell = int(round(half_length / dx))
    x = (np.arange(n_cell) + 0.5) * dx
    width = np.where(x < a, w_neck, w_line)
    current = j_line * w_line * thickness
    heat = current**2 * rho_s / (thickness * width)
    conduct = k_metal * thickness * width
    face = 2 / (dx * (1 / conduct[:-1] + 1 / conduct[1:]))
    diagonal = (loss_per_length(width) - beta * heat) * dx
    diagonal[:-1] += face
    diagonal[1:] += face
    band = np.zeros((3, n_cell))
    band[0, 1:] = -face
    band[1] = diagonal
    band[2, :-1] = -face
    return solve_banded((1, 1), band, heat * dx)[0]


def black_ratio(n, T0, Tn):
    return r**(-n) * np.exp(-Ea_over_k * (1 / T0 - 1 / Tn))


def stress_evolution(width, kappa, dx, blocked):
    """Return stress(t); drive follows from conservation of current."""
    drive = 1 / width
    c = width * kappa
    face = 2 / (dx * (1 / c[:-1] + 1 / c[1:]))
    inner_flow = face * (drive[:-1] + drive[1:]) * dx / 2
    diagonal = np.zeros(len(width))
    diagonal[:-1] += face
    diagonal[1:] += face
    diagonal[-1] += 2 * c[-1] / dx
    left_flow = 0.0
    if not blocked:
        diagonal[0] += 2 * c[0] / dx
        left_flow = c[0] * drive[0]
    flow = np.concatenate([[left_flow], inner_flow, [c[-1] * drive[-1]]])
    root_mass = np.sqrt(width * dx)
    rate, mode = eigh_tridiagonal(diagonal / root_mass**2,
                                  -face / (root_mass[:-1] * root_mass[1:]))
    amplitude = mode.T @ (np.diff(flow) / root_mass)

    def stress(t):
        return (mode @ (amplitude * -np.expm1(-rate * t) / rate)) / root_mass
    return stress


sigma_c = 2 / np.sqrt(np.pi)
dx_s = 0.01
x_s = (np.arange(800) + 0.5) * dx_s


def time_numeric(a, kappa_neck=1.0):
    width = np.where(x_s < a, 1 / r, 1.0)
    kappa = np.where(x_s < a, kappa_neck, 1.0)
    stress = stress_evolution(width, kappa, dx_s, True)
    wall_shift = dx_s / (2 * width[0])
    return brentq(lambda t: stress(t)[0] + wall_shift - sigma_c, 1e-6, 2.0)


def time_series(a):
    R = (r - 1) / (r + 1)
    m = np.arange(1, 80)

    def S(y, t):
        return (2 * np.sqrt(t / np.pi) * np.exp(-y**2 / (4 * t))
                - y * erfc(y / (2 * np.sqrt(t))))

    def wall(t):
        return r * (S(0.0, t) + 2 * np.sum((-R)**m * S(2 * m * a, t)))
    return brentq(lambda t: wall(t) - sigma_c, 1e-6, 2.0)


print(f"line width, neck width: {w_line*1e6:.2f}, {w_neck*1e6:.2f} um")
print(f"width ratio r: {r:.2f}")
print(f"metal, dielectric thickness: {thickness*1e6:.2f}, {d_diel*1e6:.2f} um")
print(f"metal, dielectric conductivity: {k_metal:.1f}, {k_diel:.1f} W/(m K)")
print(f"resistivity at substrate temperature: {rho_s:.2e} ohm m")
print(f"resistivity temperature coefficient: {beta:.4f} 1/K")
print(f"substrate temperature: {T_sub:.1f} K")
print(f"activation energy: {Ea_eV:.2f} eV; Ea/k: {Ea_over_k:.1f} K")
print(f"edge-loss constant c: {edge_c:.2f}")

# Heat loss to the substrate: two-dimensional solution against linear model
for name, width in (("line", w_line), ("neck", w_neck)):
    grid_value = k_diel * strip_conductance(width / d_diel)
    model = loss_per_length(width)
    # Grid resolution at the strip edge and the linear fit limit agreement.
    assert abs(grid_value / model - 1) < 0.03
    print(f"{name} heat loss, model / 2D grid: "
          f"{model:.3f} / {grid_value:.3f} W/(m K)")

# Temperature and lifetime in the four cases
for j_line in (2e10, 1e11):
    tiny = 0.1e-6
    plateau, healing, peak, short_excess, power = thermal_formula(j_line, tiny)
    excess = thermal_numeric(j_line, tiny) - plateau[0]
    assert abs(short_excess / excess - 1) < 0.03
    T0 = T_sub + plateau[0]
    print(f"CURRENT DENSITY line, neck: {j_line:.2e}, {r*j_line:.2e} A/m^2")
    print(f"  heating at T_sub, line, neck: {power[0]:.2f}, {power[1]:.2f} W/m")
    print(f"  plateau rise, line, neck: {plateau[0]:.2f}, {plateau[1]:.2f} K")
    print(f"  healing length, line, neck: "
          f"{healing[0]*1e6:.2f}, {healing[1]*1e6:.2f} um")
    for a in (2e-6, 30e-6):
        peak = thermal_formula(j_line, a)[2]
        assert abs(thermal_numeric(j_line, a) / peak - 1) < 1e-3
        Tn = T_sub + peak
        assert Tn > T0
        heat_factor = np.exp(Ea_over_k * (1 / T0 - 1 / Tn))
        ratio1, ratio2 = black_ratio(1, T0, Tn), black_ratio(2, T0, Tn)
        print(f"  neck length {2*a*1e6:.0f} um: T_line, T_neck: "
              f"{T0:.2f}, {Tn:.2f} K")
        print(f"    lifetime division by heating alone: {heat_factor:.3f}")
        print(f"    lifetime ratio n=1, n=2: {ratio1:.5f}, {ratio2:.5f}")
        print(f"    loss factor n=1, n=2: {1/ratio1:.2f}, {1/ratio2:.2f}")
        print(f"    effective width exponent n=1, n=2: "
              f"{-np.log(ratio1)/np.log(r):.3f}, "
              f"{-np.log(ratio2)/np.log(r):.3f}")
    # Last case is the long neck: n=2 plus Arrhenius against stress evolution
    direct = time_numeric(3.0, heat_factor)
    assert abs(direct / ratio2 - 1) < 0.005
    edge_ratio = (heat_factor - 1) / (1 + np.sqrt(heat_factor) / r)
    print(f"  long neck, n=2 ratio from stress evolution: {direct:.5f}")
    print(f"  long neck, omitted factor T_neck/T_line: {Tn/T0:.3f}")
    print(f"  sharp hot edge / blocked-line stress: {edge_ratio:.3f}")

# Finite isothermal neck with a blocking site at its centre
assert abs(time_numeric(0.0) - 1) > 0 and abs(time_series(2.0) - r**-2) < 1e-3
print("ISOTHERMAL NUCLEATION, blocking site at neck centre")
for a in (0.05, 0.2, 0.5, 2.0):
    series_time, direct_time = time_series(a), time_numeric(a)
    assert abs(direct_time / series_time - 1) < 0.005
    print(f"  half length/diffusion length {a:.2f}: lifetime ratio "
          f"{series_time:.4f} (direct {direct_time:.4f})")
short_law = (1 - (r - 1 / r) * np.sqrt(np.pi) * 0.05 / 2)**2
assert abs(short_law - time_series(0.05)) < 0.005
print(f"  short-neck law at 0.05: {short_law:.4f}")

# A neck without a blocking site, if diffusivity does not depend on width:
# no stress if isothermal, tension at the upstream end if hot
neck_width = np.where(np.abs(x_s - 4) < 1, 1 / r, 1.0)
cold = stress_evolution(neck_width, np.ones(800), dx_s, False)(0.2)
assert np.max(np.abs(cold)) < 1e-9
edge_width = np.where(x_s < 4, 1.0, 1 / r)
m_hot = 2.0
edge_kappa = np.where(x_s < 4, 1.0, m_hot**2)
hot = stress_evolution(edge_width, edge_kappa, dx_s, False)(0.2)
hot_direct = 0.5 * (hot[399] + hot[400]) / (2 * np.sqrt(0.2 / np.pi))
hot_formula = (m_hot**2 - 1) / (1 + m_hot / r)
# Averaging the two cells beside the kink costs up to about one percent.
assert abs(hot_direct / hot_formula - 1) < 0.02
print(f"hot edge test, diffusivity ratio {m_hot**2:.1f}: relative stress "
      f"{hot_formula:.3f} (direct {hot_direct:.3f})")
print("OK")
```

Printed output:

```
line width, neck width: 1.00, 0.50 um
width ratio r: 2.00
metal, dielectric thickness: 0.30, 0.50 um
metal, dielectric conductivity: 300.0, 1.0 W/(m K)
resistivity at substrate temperature: 3.00e-08 ohm m
resistivity temperature coefficient: 0.0030 1/K
substrate temperature: 400.0 K
activation energy: 0.90 eV; Ea/k: 10444.1 K
edge-loss constant c: 0.90
line heat loss, model / 2D grid: 2.900 / 2.900 W/(m K)
neck heat loss, model / 2D grid: 1.900 / 1.894 W/(m K)
CURRENT DENSITY line, neck: 2.00e+10, 4.00e+10 A/m^2
  heating at T_sub, line, neck: 3.60, 7.20 W/m
  plateau rise, line, neck: 1.25, 3.83 K
  healing length, line, neck: 5.58, 4.89 um
  neck length 4 um: T_line, T_neck: 401.25, 401.88 K
    lifetime division by heating alone: 1.042
    lifetime ratio n=1, n=2: 0.47991, 0.23995
    loss factor n=1, n=2: 2.08, 4.17
    effective width exponent n=1, n=2: 1.059, 2.059
  neck length 60 um: T_line, T_neck: 401.25, 403.83 K
    lifetime division by heating alone: 1.181
    lifetime ratio n=1, n=2: 0.42340, 0.21170
    loss factor n=1, n=2: 2.36, 4.72
    effective width exponent n=1, n=2: 1.240, 2.240
  long neck, n=2 ratio from stress evolution: 0.21169
  long neck, omitted factor T_neck/T_line: 1.006
  sharp hot edge / blocked-line stress: 0.117
CURRENT DENSITY line, neck: 1.00e+11, 2.00e+11 A/m^2
  heating at T_sub, line, neck: 90.00, 180.00 W/m
  plateau rise, line, neck: 34.22, 132.35 K
  healing length, line, neck: 5.85, 5.75 um
  neck length 4 um: T_line, T_neck: 434.22, 453.31 K
    lifetime division by heating alone: 2.753
    lifetime ratio n=1, n=2: 0.18163, 0.09081
    loss factor n=1, n=2: 5.51, 11.01
    effective width exponent n=1, n=2: 2.461, 3.461
  neck length 60 um: T_line, T_neck: 434.22, 531.65 K
    lifetime division by heating alone: 82.079
    lifetime ratio n=1, n=2: 0.00609, 0.00305
    loss factor n=1, n=2: 164.16, 328.31
    effective width exponent n=1, n=2: 7.359, 8.359
  long neck, n=2 ratio from stress evolution: 0.00305
  long neck, omitted factor T_neck/T_line: 1.224
  sharp hot edge / blocked-line stress: 14.662
ISOTHERMAL NUCLEATION, blocking site at neck centre
  half length/diffusion length 0.05: lifetime ratio 0.8734 (direct 0.8733)
  half length/diffusion length 0.20: lifetime ratio 0.5690 (direct 0.5690)
  half length/diffusion length 0.50: lifetime ratio 0.2914 (direct 0.2914)
  half length/diffusion length 2.00: lifetime ratio 0.2500 (direct 0.2500)
  short-neck law at 0.05: 0.8715
hot edge test, diffusivity ratio 4.0: relative stress 1.500 (direct 1.489)
OK
```
